\section*{Phase shift and lost states: a chromium impurity in a nickel d band}

\subsection*{Problem}

A nickel contact layer, treated as bulk, contains a little chromium. Model each of the five majority-spin d orbitals by one state per site, uncoupled from the other four. Measure energies from the band centre. The host density of states per orbital and spin is semi-elliptic,
\begin{equation}
\rho_0(E)=\frac{2}{\pi D^2}\sqrt{D^2-E^2},\qquad |E|<D .
\end{equation}
The impurity at site 0 adds $U|0\rangle\langle 0|$ to the host Hamiltonian $H_0$. The data are:
\begin{itemize}
\item assumed half-width $D=2.0$ eV, impurity shift $U=2.4$ eV and Fermi level $E_F=2.3$ eV;
\item nickel spin moment $m_0=0.57\,\mu_B$ per atom (compiled value, M. Ekholm 2018);
\item atomic numbers $24$ (Cr) and $28$ (Ni), and a chromium fraction $x=1$\,\%.
\end{itemize}

Find (a) the phase shift and the number of states displaced below $E_1=1.0$ eV; (b) the bound state and the number of states that the band loses; (c) whether the band contains a resonance; (d) the mean moment, if the impurities act independently, the majority s and p populations stay fixed, and minority-spin electrons restore neutrality.

\subsection*{Step 1. From the Green function to a phase}

Let $G(z)=(z-H)^{-1}$ and $G_0(z)=(z-H_0)^{-1}$, and write $G_{00}=\langle0|G_0|0\rangle$ for the \emph{host} element. Summing repeated scattering at site 0 gives
\begin{equation}
G=G_0+G_0|0\rangle\frac{U}{1-UG_{00}}\langle0|G_0 .
\end{equation}

\textbf{Pause.} Take the trace. Which derivative will appear?

Since $G_0^2=-dG_0/dz$,
\begin{equation}
\mathrm{Tr}(G-G_0)=\frac{-U\,G_{00}'}{1-UG_{00}}
=\frac{d}{dz}\ln(1-UG_{00}).
\end{equation}
A density of states is $-1/\pi$ times the imaginary part of the trace at $z=E+i0$. Hence
\begin{equation}
\Delta\rho=\frac1\pi\frac{d\delta}{dE},\qquad
\delta=-\arg\left[1-UG_{00}(E+i0)\right],
\end{equation}
with $\delta=0$ far below the band. Write $G_{00}=R-i\pi\rho_0$, with $R$ real. Then
\begin{equation}
\tan\delta=-\frac{\pi U\rho_0}{1-UR}.
\end{equation}

\subsection*{Step 2. Put in the semi-ellipse}

The host function that falls as $1/z$ and has the density $\rho_0$ on its cut is
\begin{equation}
G_{00}(z)=\frac{2}{D^2}\left(z-\sqrt{z^2-D^2}\right),
\end{equation}
where the root behaves as $z$ at large $|z|$. Inside the band $R=2E/D^2$. Define
\begin{equation}
A=1-\frac{2UE}{D^2},\qquad B=\frac{2U}{D^2}\sqrt{D^2-E^2}.
\end{equation}

\textbf{Pause.} The tangent leaves $\delta$ open by multiples of $\pi$. Which branch applies for $U>0$?

Here $B>0$, so the argument of $A+iB$ lies between 0 and $\pi$:
\begin{equation}
\delta=-\arccos\frac{A}{\sqrt{A^2+B^2}} .
\end{equation}
At $E_1$ this gives $A=-0.200$, $B=2.08$ and $\delta=-1.67$ rad. Because $\delta$ starts from zero at the lower edge, the number of states displaced below $E_1$ is
\begin{equation}
\frac{\delta(E_1)}{\pi}=-0.531
\end{equation}
per orbital. The negative sign means a loss.

\subsection*{Step 3. Count every state}

At large $|z|$, $G_{00}\simeq1/z$, so $\mathrm{Tr}(G-G_0)\simeq U/z^2$. The coefficient of $1/z$ in this trace is the integral of $\Delta\rho$ over all energies, bound states included. It vanishes:
\begin{equation}
\int_{-\infty}^{\infty}\Delta\rho\,dE=0 .
\end{equation}

\textbf{Pause.} If one state appears above the band, what must the band contribute?

A bound state satisfies $UG_{00}(E_b)=1$ outside the band. This condition reads $\sqrt{E_b^2-D^2}=E_b-D^2/(2U)$, and squaring it yields
\begin{equation}
E_b=U+\frac{D^2}{4U}.
\end{equation}
The root must be positive, which requires $U>D/2$. With the data, $E_b=2.82$ eV, above the band top.

Just above the band $1-UG_{00}$ is negative, so $\delta=-\pi$. At $E_b$ the phase jumps back to zero and adds one state. For this band, whose $G_{00}$ is finite at both edges, the lattice Levinson theorem therefore reads
\begin{equation}
\int_{-D}^{D}\Delta\rho\,dE=\frac{\delta(D)-\delta(-D)}{\pi}=-1
\qquad (U>D/2).
\end{equation}
For $0<U<D/2$ there is no bound state, and the same integral is zero.

\textbf{Pause.} Would a host with divergent band edges lose its state in the same place?

Take an infinite chain with energies $2t\cos k$, $t>0$, and again $U>0$. Inside its band $G_{00}=-i/\sqrt{4t^2-E^2}$, so
\begin{equation}
\delta=-\arctan\frac{U}{\sqrt{4t^2-E^2}} .
\end{equation}
This tends to $-\pi/2$ at both edges. Below the band $\delta=0$, and just above it $\delta=-\pi$. The phase thus drops by $\pi/2$ at each edge, which removes half a state there. The interior contributes zero net, and the bound state at $\sqrt{4t^2+U^2}$ restores the total.

\subsection*{Step 4. Resonance or dip?}

Suppose $1-UR$ vanishes at $E_r$ inside a band, and treat $\rho_0$ and $R'=dR/dE$ as constant nearby. Then $1-UR=-UR'(E-E_r)$, and
\begin{equation}
\Delta\rho=-\frac{\mathrm{sgn}(R')}{\pi}\,
\frac{\Gamma}{(E-E_r)^2+\Gamma^2},\qquad
\Gamma=\frac{\pi\rho_0}{|R'|}.
\end{equation}
A resonance, meaning a positive peak of half-width $\Gamma$ at half maximum, needs $R'<0$.

\textbf{Pause.} What is the sign of $R'$ for the semi-ellipse?

It is positive, since $R'=2/D^2$. The zero gives a depletion:
\begin{equation}
E_r=\frac{D^2}{2U}=0.833\ \mathrm{eV},\qquad
\Gamma=\sqrt{D^2-E_r^2}=1.82\ \mathrm{eV}.
\end{equation}
This $\Gamma$ exceeds the distance $D-E_r=1.17$ eV to the band top, so $\rho_0$ is not constant over the width and the Lorentzian shape does not apply. Differentiating $\delta$ without that approximation gives
\begin{equation}
\Delta\rho=\frac{2U(E-2U)}{\pi\sqrt{D^2-E^2}\,(D^2+4U^2-4UE)} .
\end{equation}
The last bracket equals $D^2(A^2+B^2)$ and is positive. Since $E<D<2U$, $\Delta\rho$ is negative throughout the band, which contains no resonance. At $E_r$ the formula reduces to
\begin{equation}
\Delta\rho(E_r)=-\frac{1}{\pi\Gamma}=-0.175\ \mathrm{eV^{-1}}
\end{equation}
per orbital.

\subsection*{Step 5. From lost states to the moment}

The Fermi level lies between the band top and $E_b$, so $\delta(E_F)=-\pi$. The five orbitals give
\begin{equation}
\Delta N_\uparrow=\frac{5\,\delta(E_F)}{\pi}=-5 .
\end{equation}

\textbf{Pause.} Chromium brings four electrons fewer than nickel. How must the minority population change?

Neutrality requires $\Delta N_\uparrow+\Delta N_\downarrow=\Delta Z=-4$, hence $\Delta N_\downarrow=+1$. Counting one $\mu_B$ per unpaired majority spin,
\begin{equation}
\Delta m=(\Delta N_\uparrow-\Delta N_\downarrow)\mu_B
=(2\Delta N_\uparrow-\Delta Z)\mu_B=-6\,\mu_B
\end{equation}
per chromium atom. For independent impurities the mean moment per site is
\begin{equation}
m=m_0+x\,\Delta m=0.510\,\mu_B .
\end{equation}

\subsection*{Answers for the model}

\begin{itemize}
\item[(a)] $\delta(E_1)=-1.67$ rad, with $0.531$ states per orbital lost below $E_1$.
\item[(b)] A bound state at $2.82$ eV; the band loses one state per orbital.
\item[(c)] No resonance: $\Delta\rho$ is negative throughout the band.
\item[(d)] A mean spin moment of $0.510\,\mu_B$ per site.
\end{itemize}